# Absorptance of resist and antireflective coating: the missing cosine

## Setting and conventions

- Model stack, from the top: lossless immersion liquid (0), photoresist (1), bottom antireflective coating, BARC (2), semi-infinite absorbing substrate (3).
- Vacuum wavelength $\lambda=$ 193 nm, $k_0=2\pi/\lambda=\omega/c$. Angle of incidence in the liquid $\theta_0=$ 55°.
- Time factor $e^{-i\omega t}$, so absorption means $\varepsilon''=\operatorname{Im}\varepsilon>0$, with $\varepsilon=(n+i\kappa)^2$ and $\varepsilon''=2n\kappa$.
- Media are isotropic, nonmagnetic, linear and laterally uniform. The axis $z$ points into the stack, with $z=0$ at the top of the resist.
- The incident wave is plane and s-polarised, with electric amplitude $E_0$.
- All optical constants below are assumed, so the numerical results are those of the model.

| Medium | $n$ (assumed) | $\kappa$ (assumed) | Thickness (given) |
|---|---|---|---|
| liquid | 1.4 | 0 | semi-infinite |
| resist | 1.7 | 0.02 | 100 nm |
| BARC | 1.8 | 0.4 | 40 nm |
| substrate | 0.9 | 2.8 | semi-infinite |

**Wanted:** the fraction of the power incident on the wafer surface that is absorbed in the resist, $A_1$, and in the BARC, $A_2$.

## Field in the stack

This part is sound and serves both the wrong and the mended calculation.

Use $u=k_0z$ and $\beta=n_0\sin\theta_0$. The scaled normal wave numbers are

$$q_0=n_0\cos\theta_0,\qquad q_j=\sqrt{\varepsilon_j-\beta^2},\quad \operatorname{Im}q_j>0\ (j=1,2,3).$$

In each layer $d^2E/du^2+q_j^2E=0$. Define $F=-i\,dE/du$. Then $H_x=-F/(\mu_0c)$, so $E$ and $F$ are both continuous at the interfaces. For a layer of scaled thickness $x_j=k_0d_j$,

$$\begin{pmatrix}E\\F\end{pmatrix}_{\rm top}=\begin{pmatrix}\cos q_jx_j&-\dfrac{i}{q_j}\sin q_jx_j\\-iq_j\sin q_jx_j&\cos q_jx_j\end{pmatrix}\begin{pmatrix}E\\F\end{pmatrix}_{\rm bottom}.$$

The substrate carries a single wave travelling away from the stack, so start from $(1,q_3)$ at its surface and multiply upwards through BARC and resist. Call the result at $z=0$ $(g,f)$. Matching to $E=E_0(1+r)$ and $F=q_0E_0(1-r)$ gives

$$r=\frac{q_0g-f}{q_0g+f},\qquad t=\frac{2q_0}{q_0g+f},$$

where $tE_0$ is the field at the substrate surface. The reflectance and the fraction of power entering the substrate are

$$R=|r|^2,\qquad T=\frac{\operatorname{Re}q_3}{q_0}|t|^2.$$

Values: $R=$ 0.0452, $T=$ 0.0606.

## Attempt: WRONG from line 2 on

> **This calculation contains an error and its answer is wrong.**
>
> 1. Time-averaged power absorbed per volume: $Q=\tfrac12\omega\varepsilon_0\varepsilon''|E|^2$.
> 2. Incident flux: $I_{\rm in}=\tfrac12n_0\varepsilon_0c|E_0|^2$.
> 3. Divide, with $\omega/c=k_0$:
>
> $$a_{\rm w}(z)=\frac{k_0\,\varepsilon''(z)\,|E(z)|^2}{n_0|E_0|^2}.$$
>
> 4. Integrate over each layer.
>
> **Wrong answer:** resist $A_{1,\rm w}=$ 0.0881, BARC $A_{2,\rm w}=$ 0.425.

## Symptom

Incident power is reflected, absorbed in a layer, or passed to the substrate. The four fractions must therefore add up to 1. The attempt gives

$$R+T+A_{1,\rm w}+A_{2,\rm w}=\text{0.619}.$$

A fraction 0.381 of the incident power is unaccounted for.

Two checks fail to reveal the slip:

- **Normal incidence.** There $\cos\theta_0=1$, and the wrong and right densities coincide.
- **The ratio of the layers.** The missing factor is the same at every depth, so $A_{1,\rm w}/A_{2,\rm w}=A_1/A_2$.

Taking the BARC as the remainder $1-R-T-A_{1,\rm w}$ forces the balance to close. It then moves the power missing from the resist into the BARC, which gets 0.806 instead of the correct 0.741.

## Faulty line

Line 2. The quantity $\tfrac12n_0\varepsilon_0c|E_0|^2$ is the power per area *perpendicular to the beam*. Integrating $Q$ over depth gives power per area *of the wafer*. A beam of unit cross-section covers a wafer area $1/\cos\theta_0$, so the incident power per wafer area is

$$S_{\rm in}=\tfrac12n_0\varepsilon_0c\,|E_0|^2\cos\theta_0 .$$

Thus $a_{\rm w}$ is the absorbed power density per unit beam-normal irradiance. It is not the density per unit power incident on the wafer.

## Mended derivation

**Step 1: local balance.** Take $\mathbf S=\tfrac12\operatorname{Re}(\mathbf E\times\mathbf H^*)$ and Maxwell's equations

$$\nabla\times\mathbf E=i\omega\mu_0\mathbf H,\qquad \nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\mathbf E .$$

Then

$$\nabla\cdot(\mathbf E\times\mathbf H^*)=i\omega\mu_0|\mathbf H|^2-i\omega\varepsilon_0\varepsilon^*|\mathbf E|^2 .$$

The magnetic term is imaginary. Half the real part is

$$\nabla\cdot\mathbf S=-\tfrac12\omega\varepsilon_0\varepsilon''|\mathbf E|^2=-Q .$$

**Step 2: one dimension.** All fields share the lateral factor $e^{ik_0\beta x}$ with real $\beta$. It cancels in $\mathbf S$, which therefore depends on $z$ alone:

$$\frac{dS_z}{dz}=-\tfrac12\omega\varepsilon_0\varepsilon''(z)|\mathbf E(z)|^2 .$$

**Step 3: normalise by the normal component of the incident flux.** With $\Phi=S_z/S_{\rm in}$,

$$\boxed{a(z)=-\frac{d\Phi}{dz}=\frac{k_0\,\varepsilon''(z)\,|\mathbf E(z)|^2}{n_0\cos\theta_0\,|E_0|^2}}$$

**Step 4: integrate over layer $j$**, between its top $z_{j-1}$ and its bottom $z_j$:

$$A_j=\int_{z_{j-1}}^{z_j}a(z)\,dz=\Phi(z_{j-1})-\Phi(z_j).$$

**Step 5: close the balance.** For s-polarisation

$$\Phi=\frac{\operatorname{Re}(E^*F)}{q_0|E_0|^2}.$$

At the top, $\Phi(0)=\operatorname{Re}[(1+r)^*(1-r)]=1-R$, because $r^*-r$ is imaginary. At the substrate, $\Phi=T$. Tangential fields are continuous, so $\Phi$ is continuous too, and the sum over the layers telescopes:

$$A_1+A_2=1-R-T .$$

## p-polarisation

The boxed formula holds here as well, with both field components in $|\mathbf E|^2$. Put $h=\mu_0cH_y$. Then

$$E_x=-\frac{i}{\varepsilon}\frac{dh}{du},\qquad E_z=-\frac{\beta}{\varepsilon}h,\qquad \Phi=\frac{\operatorname{Re}(E_xh^*)}{q_0|E_0|^2}.$$

Inside a layer $d^2h/du^2=-(\varepsilon-\beta^2)h$, hence

$$\frac{d}{du}(E_xh^*)=i\left(1-\frac{\beta^2}{\varepsilon}\right)|h|^2-i\varepsilon^*|E_x|^2 ,$$

whose real part is $-\varepsilon''(|E_z|^2+|E_x|^2)$. The divisor contains the same $\cos\theta_0$.

## Check on a bare absorbing half-space

Let s-polarised light fall on a half-space with $q=q'+iq''$. Since $\beta$ is real, $\varepsilon''=2q'q''$. The field is $E=\tau E_0e^{iqu}$ with $\tau=2q_0/(q_0+q)$. The mended density gives

$$A=\frac{2q'q''}{q_0}|\tau|^2\int_0^\infty e^{-2q''u}\,du=\frac{q'}{q_0}|\tau|^2=\frac{4q_0q'}{|q_0+q|^2}=1-\left|\frac{q_0-q}{q_0+q}\right|^2 .$$

This is $1-R$, as it must be. The faulty density gives $(1-R)\cos\theta_0$.

## Mended numbers

| Quantity | Wrong | Mended |
|---|---|---|
| $A_1$, resist | 0.0881 | 0.154 |
| $A_2$, BARC | 0.425 | 0.741 |
| $A_1+A_2$ | 0.513 | 0.894 |

With the mended values, $R+T+A_1+A_2=1$.

The local density at the layer boundaries, from the mended formula:

| Position | $a$ in cm$^{-1}$ |
|---|---|
| resist, top | 1.75 × 10⁴ |
| resist, bottom | 1.26 × 10⁴ |
| BARC, top | 2.66 × 10⁵ |
| BARC, bottom | 3.39 × 10⁴ |

For s-polarisation $E$ is continuous at the resist–BARC interface. The density therefore jumps there by the factor $\varepsilon_2''/\varepsilon_1''=$ 21.2, while $\Phi$ stays continuous.

## Size of the error

At every depth and for every layer,

$$\frac{a_{\rm w}}{a}=\frac{A_{j,\rm w}}{A_j}=\cos\theta_0 .$$

At 55° this factor is 0.574: each layer absorptance comes out 42.6 % too low. The gap in the power balance is

$$1-(R+T+A_{1,\rm w}+A_{2,\rm w})=(1-\cos\theta_0)(A_1+A_2)=\text{0.381} .$$

The relative error depends on the angle in the liquid alone:

| $\theta_0$ | $\cos\theta_0$ | Shortfall in % |
|---|---|---|
| 20° | 0.940 | 6.03 |
| 40° | 0.766 | 23.4 |
| 55° | 0.574 | 42.6 |

**Consequence for exposure.** Let the wafer receive a dose $D=$ 200 J/m² per surface area. The mean energy density absorbed in the resist is

$$\bar w=\frac{DA_1}{d_1}=\text{307}\ \text{J/cm}^3 .$$

The faulty absorptance gives 176 J/cm³. Conversely, a dose computed for a prescribed $\bar w$ is $D=\bar wd_1/A_1$. Inserting $A_{1,\rm w}$ raises it by $1/\cos\theta_0=$ 1.74.

If the dose is instead stated per area perpendicular to the beam, $D_\perp$, first convert it by $D=D_\perp\cos\theta_0$, then use $A_1$. The cosine enters once in the conversion of the dose and once in the normalisation of $a(z)$; the two cancel in $\bar w=D_\perp A_{1,\rm w}/d_1$.